# Why the Schwarz Bound Misses Distance, and What Exchange Screening Gains: test program

```python
"""
Result under test: the Schwarz bound |(A|B)| <= Q_A Q_B on the repulsion of two
pair distributions A = ij, B = kl does not fall with their distance R, whereas
the integral falls as 1/R or faster. Distance-including alternatives:
  pointwise bound  |(ij|kl)| <= sqrt((ii|kk)(jj|ll))
  charge bound     |(A|B)| <= N_A N_B / R, N = integral of a spherical majorant
  short range      |(A|B)| <= S_A S_B erfc(sqrt(theta) R)/R, kernel erfc(w r)/r,
                   for pairs of s Gaussians only
  QQR and CSAM     estimates, not bounds
Q_A = sqrt((A|A)); S_A = overlap charge; P = density matrix; w = omega.
All quantities are in Hartree atomic units.
"""
import numpy as np
from scipy.special import erf, erfc, erfcinv
from pyscf import gto, scf


def repulsion(mol, omega=0.0, aosym='s1'):
    """Two-electron integrals; omega > 0 selects the kernel erfc(omega r)/r."""
    with mol.with_range_coulomb(-omega if omega > 0 else 0.0):
        return mol.intor('int2e', aosym=aosym)


def two_centres(R, a, omega=0.0):
    """One s and one p shell of exponent a on each of two centres."""
    shells = [[0, [a, 1.0]], [1, [a, 1.0]]]
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr',
                basis={'H': shells}, verbose=0)
    return repulsion(mol, omega)


# ---- overestimation formula, four different centres and exponents ----
exps4 = np.array([0.8, 0.5, 0.6, 0.4])
for shift in (1.0, 4.0, 15.0):
    xyz = np.array([[0, 0, 0], [0.7, 0.2, 0], [0, 0.3, shift],
                    [0.4, -0.5, shift + 0.6]])
    mol4 = gto.M(atom=[['H%d' % (k + 1), tuple(xyz[k])] for k in range(4)],
                 basis={'H%d' % (k + 1): [[0, [exps4[k], 1.0]]]
                        for k in range(4)}, unit='Bohr', verbose=0)
    g = repulsion(mol4)
    p, q = exps4[:2].sum(), exps4[2:].sum()
    centre_a = exps4[:2] @ xyz[:2] / p
    centre_b = exps4[2:] @ xyz[2:] / q
    dist_ab = np.linalg.norm(centre_a - centre_b)
    measured = np.sqrt(g[0, 1, 0, 1] * g[2, 3, 2, 3]) / g[0, 1, 2, 3]
    formula = (np.sqrt(2 / np.pi) * (p * q)**0.25 * dist_ab
               / erf(np.sqrt(p * q / (p + q)) * dist_ab))
    assert abs(measured / formula - 1) < 1e-8

# ---- table for two unit-charge Gaussian pairs ----
a_model, omega = 0.5, 0.2
p = 2 * a_model
theta = 1 / (2 / p + 1 / omega**2)
print("Model pairs: total exponent p = q = %.1f bohr^-2, charge 1" % p)
print("Pair length l = S^2/Q^2 = %.4f bohr"
      % (1 / two_centres(5.0, a_model)[0, 0, 0, 0]))
print("Short-range parameter omega = %.2f bohr^-1" % omega)
print("R/bohr: exact, Schwarz (hartree), ratio | short-range same, bound")
for R in (5.0, 10.0, 20.0):
    full, short = two_centres(R, a_model), two_centres(R, a_model, omega)
    ex, sr = full[0, 0, 4, 4], short[0, 0, 4, 4]
    qq, qq_sr = full[0, 0, 0, 0], short[0, 0, 0, 0]
    sr_formula = (erf(np.sqrt(p / 2) * R) - erf(np.sqrt(theta) * R)) / R
    sr_bound = erfc(np.sqrt(theta) * R) / R
    assert abs(sr - sr_formula) < 1e-10
    assert sr <= sr_bound + 1e-10
    print("%4.0f: %.5f %.5f %.3f | %.3e %.5f %.3e"
          % (R, ex, qq, qq / ex, sr, qq_sr, sr_bound))

# ---- growth of the overestimate for charges and dipoles ----
near, far = two_centres(20.0, 1.0), two_centres(40.0, 1.0)
growth_power = []
for bra, ket in (((0, 0), (4, 4)), ((0, 3), (4, 4)), ((0, 3), (4, 7))):
    growth_power.append(np.log2(abs(near[bra + ket] / far[bra + ket])))
assert np.allclose(growth_power, [1, 2, 3], atol=1e-5)
print("Power of R in Schwarz/exact, charge-charge, charge-dipole,")
print("  dipole-dipole: %.4f %.4f %.4f" % tuple(growth_power))

# ---- rigorous bounds with p functions ----
norm_s = (2 / np.pi)**0.75
norm_p = 2 * norm_s
N_sp = norm_s * norm_p * 2 * np.pi / 2.0**2
for R in (0.3, 1.0, 2.0, 5.0, 20.0):
    g = two_centres(R, 1.0)
    assert abs(g[0, 3, 4, 4]) <= N_sp / R
    assert abs(g[0, 3, 4, 7]) <= N_sp**2 / R
    d = np.einsum('iikk->ik', g)
    pointwise = np.sqrt(np.einsum('ik,jl->ijkl', d, d))
    assert np.all(np.abs(g) <= pointwise + 1e-11)

# ---- QQR form for diffuse pairs ----
p_diffuse, R = 0.2, 40.0
g = two_centres(R, p_diffuse / 2)
extent = np.sqrt(2 / p_diffuse) * erfcinv(0.1)
qqr = g[0, 0, 0, 0] / (R - 2 * extent)
assert qqr < g[0, 0, 4, 4]
print("Diffuse pairs, p = q = %.1f bohr^-2, R = %.0f bohr:" % (p_diffuse, R))
print("  extent of each %.3f bohr, exact %.5f, QQR %.5f hartree, ratio %.3f"
      % (extent, g[0, 0, 4, 4], qqr, qqr / g[0, 0, 4, 4]))


# ---- exchange screening in rows of hydrogen atoms ----
def hydrogen_row(n, short_gap, long_gap):
    gaps = [short_gap if k % 2 == 0 else long_gap for k in range(n - 1)]
    z = np.concatenate([[0.0], np.cumsum(gaps)])
    mol = gto.M(atom=[['H', (0, 0, float(v))] for v in z], basis='sto-3g',
                unit='Bohr', verbose=0)
    mf = scf.RHF(mol)
    mf.max_cycle = 200
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    return mol, np.asarray(mf.make_rdm1())


def screen(mol, P, omega, tau):
    n = mol.nao
    I, J = np.tril_indices(n)
    eri = repulsion(mol, omega, 's4')
    exact = np.abs(eri)
    Q = np.sqrt(np.clip(np.diag(eri), 0, None))
    schwarz = np.outer(Q, Q)
    # charge bound: primitive centres lie within 'half' of the pair midpoint
    z = mol.atom_coords()[:, 2]
    S = mol.intor('int1e_ovlp')[I, J]
    a_min, a_max = mol.bas_exp(0).min(), mol.bas_exp(0).max()
    mid = (z[I] + z[J]) / 2
    half = (a_max / (a_max + a_min) - 0.5) * np.abs(z[I] - z[J])
    separation = np.abs(mid[:, None] - mid[None, :])
    r_min = separation - half[:, None] - half[None, :]
    apart = r_min > 1e-6
    r_safe = np.where(apart, r_min, 1.0)
    charge = np.outer(S, S) / r_safe
    if omega > 0:
        charge *= erfc(r_safe / np.sqrt(1 / a_min + 1 / omega**2))
    rigorous = np.where(apart, np.minimum(schwarz, charge), schwarz)
    # quantities made of (ii|kk)
    ii = np.arange(n) * (np.arange(n) + 3) // 2
    G = np.clip(eri[np.ix_(ii, ii)], 0, None)
    II, JJ, IJ, JI = (np.ix_(I, I), np.ix_(J, J), np.ix_(I, J), np.ix_(J, I))
    pointwise = np.sqrt(np.minimum(G[II] * G[JJ], G[IJ] * G[JI]))
    M = np.sqrt(G / np.sqrt(np.outer(np.diag(G), np.diag(G))))
    csam = schwarz * np.maximum(M[II] * M[JJ], M[IJ] * M[JI])
    for bound in (schwarz, rigorous, pointwise):
        assert np.all(exact <= bound * (1 + 1e-8) + 1e-11)
    A = np.abs(P)
    weight = np.maximum(np.maximum(A[II], A[JJ]), np.maximum(A[IJ], A[JI]))
    K = scf.hf.dot_eri_dm(eri, P, hermi=1, with_j=False)[1]
    out = {}
    needed = exact * weight >= tau
    for name, est in (('Schwarz', schwarz), ('rigorous', rigorous),
                      ('CSAM', csam), ('true size', exact)):
        keep = est * weight >= tau
        count = (int(keep.sum()) + int(np.trace(keep))) // 2
        lost = needed & ~keep
        missed = (int(lost.sum()) + int(np.trace(lost))) // 2
        K_cut = scf.hf.dot_eri_dm(eri * keep, P, hermi=1, with_j=False)[1]
        error = np.abs(K - K_cut).max()
        if name != 'CSAM':
            assert error <= n**2 * tau
        out[name] = (count, separation[keep].max(), missed, error)
    large = exact > 1e-8
    out['csam ratio'] = (csam[large] / exact[large]).min()
    return out


tau = 1e-8
rows = {'alternating 60': hydrogen_row(60, 1.4, 2.6),
        'equal 60': hydrogen_row(60, 2.0, 2.0),
        'equal 30': hydrogen_row(30, 2.0, 2.0)}
print("Hydrogen rows, RHF/STO-3G, tau = %.0e hartree" % tau)
tail = {}
for name in ('alternating 60', 'equal 60'):
    P = rows[name][1]
    tail[name] = max(np.abs(np.diag(P, 20)).max(), np.abs(np.diag(P, 21)).max())
    print("  largest |P| 20-21 atoms apart, %s: %.2e" % (name, tail[name]))
assert tail['equal 60'] > tail['alternating 60']

results = {}
print("Columns: quartets kept, reach/bohr, needed but missed, K error/hartree")
for name, w in (('alternating 60', 0.0), ('equal 60', 0.0),
                ('alternating 60', omega), ('equal 60', omega)):
    res = screen(*rows[name], w, tau)
    results[name, w] = res
    print("%s, %s exchange:" % (name, 'short-range' if w else 'full'))
    for method in ('Schwarz', 'rigorous', 'CSAM', 'true size'):
        print("  %-9s %8d %6.1f %7d %.1e" % ((method,) + res[method]))
results['equal 30', omega] = screen(*rows['equal 30'], omega, tau)

csam_low = results['equal 60', 0.0]['csam ratio']
assert csam_low < 1
print("Smallest CSAM/exact, integrals above 1e-8 hartree, equal 60: %.3f"
      % csam_low)

removed = {}
for name in ('alternating 60', 'equal 60'):
    r = results[name, 0.0]
    removed[name] = r['Schwarz'][0] - r['rigorous'][0]
    print("Removed by distance, full exchange, %s: %d (%.1f %% of Schwarz)"
          % (name, removed[name], 100 * removed[name] / r['Schwarz'][0]))
assert removed['equal 60'] > removed['alternating 60'] > 0

growth = {m: results['equal 60', omega][m][0] / results['equal 30', omega][m][0]
          for m in ('Schwarz', 'rigorous')}
assert growth['Schwarz'] > growth['rigorous'] + 0.5
print("Short-range exchange, equal rows, growth of kept quartets, 30 to 60 atoms:")
print("  Schwarz %.2f, rigorous distance bound %.2f"
      % (growth['Schwarz'], growth['rigorous']))
print("all good")
```

Output:

```
Model pairs: total exponent p = q = 1.0 bohr^-2, charge 1
Pair length l = S^2/Q^2 = 1.2533 bohr
Short-range parameter omega = 0.20 bohr^-1
R/bohr: exact, Schwarz (hartree), ratio | short-range same, bound
   5: 0.20000 0.79788 3.989 | 3.471e-02 0.58073 3.471e-02
  10: 0.10000 0.79788 7.979 | 6.496e-04 0.58073 6.496e-04
  20: 0.05000 0.79788 15.958 | 2.615e-09 0.58073 2.615e-09
Power of R in Schwarz/exact, charge-charge, charge-dipole,
  dipole-dipole: 1.0000 2.0000 3.0000
Diffuse pairs, p = q = 0.2 bohr^-2, R = 40 bohr:
  extent of each 3.678 bohr, exact 0.02500, QQR 0.01093 hartree, ratio 0.437
Hydrogen rows, RHF/STO-3G, tau = 1e-08 hartree
  largest |P| 20-21 atoms apart, alternating 60: 9.34e-06
  largest |P| 20-21 atoms apart, equal 60: 2.73e-02
Columns: quartets kept, reach/bohr, needed but missed, K error/hartree
alternating 60, full exchange:
  Schwarz      30918   65.4       0 2.0e-08
  rigorous     25058   49.4       0 2.0e-08
  CSAM         23179   49.4     801 4.2e-08
  true size    23980   49.4       0 3.3e-08
equal 60, full exchange:
  Schwarz      54716  118.0       0 1.3e-08
  rigorous     45219  118.0       0 4.2e-08
  CSAM         42753  118.0    1396 6.8e-08
  true size    44145  118.0       0 4.2e-08
alternating 60, short-range exchange:
  Schwarz      29431   65.4       0 1.0e-08
  rigorous     14103   16.7       0 1.0e-08
  CSAM          9111   14.7    1568 7.8e-08
  true size    10679   14.7       0 2.5e-08
equal 60, short-range exchange:
  Schwarz      52581  118.0       0 1.6e-08
  rigorous     15508   19.0       0 1.6e-08
  CSAM         10227   17.0    1616 2.1e-07
  true size    11843   17.0       0 4.6e-08
Smallest CSAM/exact, integrals above 1e-8 hartree, equal 60: 0.232
Removed by distance, full exchange, alternating 60: 5860 (19.0 % of Schwarz)
Removed by distance, full exchange, equal 60: 9497 (17.4 % of Schwarz)
Short-range exchange, equal rows, growth of kept quartets, 30 to 60 atoms:
  Schwarz 3.91, rigorous distance bound 2.26
all good
```
